# Choosing the energy grid for nanotube charge and quantum capacitance: a program that tests the result

```python
"""Charge and quantum capacitance of a semiconducting nanotube.

Result under test: with E = half_gap*cosh(u), the trapezoidal rule for
  n = integral of D(E) f(E-mu) dE,  D = D0*E/sqrt(E^2-half_gap^2),
converges exponentially; for mu at or above the band edge and small steps
the nearest Fermi pole fixes the error;
a uniform energy grid starting at half_gap + theta*h has the leading error
  zeta(1/2,theta)*D0*sqrt(half_gap/2)*f(half_gap-mu)*sqrt(h).
Symbols: mu = chemical potential from midgap (eV), kT = thermal energy (eV),
D0 = 4/(pi*hbar*v) in 1/(eV nm), n = electrons per nm, f = Fermi function.
Capacitance in e/(V nm) is numerically dn/dmu in 1/(eV nm).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, kve

mp.mp.dps = 40
e = const.e
HALF_GAP = 0.28
VELOCITY = 9.0e5
DIAMETER = 1.4
SPACING = 0.3
THICKNESS = 5.0
PERMITTIVITY = 16.0
TEMPERATURE = 300.0
GATE_VOLTAGE = 0.8
HBAR_V = const.hbar * VELOCITY / e * 1e9
D0 = 4 / (np.pi * HBAR_V)
K_B = const.k / e
KT = K_B * TEMPERATURE
TO_AF_PER_UM = e * 1e9 / 1e-12


def cutoff_energy(mu, gap, kT):
    return max(mu, gap) + 40 * kT


def occupations(energy, mu, kT):
    x = (energy - mu) / kT
    return expit(-x), expit(-x) * expit(x) / kT


def hyperbolic_rule(mu, gap=HALF_GAP, kT=KT, intervals=128, step=None):
    """Electron density and its mu derivative, trapezoids in u."""
    u_max = np.arccosh(cutoff_energy(mu, gap, kT) / gap)
    if step is None:
        step = u_max / intervals
    else:
        intervals = int(np.ceil(u_max / step))
    u = step * np.arange(intervals + 1)
    weight = np.full(u.size, step)
    weight[0] /= 2
    energy = gap * np.cosh(u)
    f, thermal = occupations(energy, mu, kT)
    return (D0 * np.sum(weight * energy * f),
            D0 * np.sum(weight * energy * thermal))


def uniform_energy_rule(mu, intervals, theta=0.5, gap=HALF_GAP, kT=KT):
    """The same two integrals on equally spaced energies."""
    step = (cutoff_energy(mu, gap, kT) - gap) / intervals
    x = (np.arange(intervals) + theta) * step
    density = D0 * (gap + x) / np.sqrt(x * (2 * gap + x))
    f, thermal = occupations(gap + x, mu, kT)
    return step * np.sum(density * f), step * np.sum(density * thermal)


def uniform_k_rule(mu, intervals, gap=HALF_GAP, kT=KT):
    """Trapezoids in wave number with the same energy cutoff."""
    q_max = np.sqrt(cutoff_energy(mu, gap, kT)**2 - gap**2)
    q = np.linspace(0, q_max, intervals + 1)
    weight = np.full(q.size, q_max / intervals)
    weight[0] /= 2
    f, thermal = occupations(np.hypot(q, gap), mu, kT)
    return D0 * np.sum(weight * f), D0 * np.sum(weight * thermal)


def reference(mu, kT=KT, gap=HALF_GAP):
    """High-precision integration of the singular energy integral."""
    base = max(mu - gap, 0.0)
    marks = [base + s * kT for s in (-40, -20, -10, -5, 0, 5, 10, 20, 40, 70)]
    marks = [mp.mpf(0)] + [mp.mpf(m) for m in marks if m > 1e-12]

    def density(x):
        return D0 * (gap + x) / mp.sqrt(x * (2 * mp.mpf(gap) + x))

    def fermi(x):
        return 1 / (1 + mp.exp((x + mp.mpf(gap) - mp.mpf(mu)) / kT))
    n = mp.quad(lambda x: density(x) * fermi(x), marks)
    c = mp.quad(lambda x: density(x) * fermi(x) * (1 - fermi(x)) / kT, marks)
    return float(n), float(c)


def ring_density(mu, length=1000.0):
    """Explicit sum over the allowed wave numbers of a closed ring."""
    k = 2 * np.pi * np.arange(-1000, 1001) / length
    return 4 / length * np.sum(
        occupations(np.hypot(HBAR_V * k, HALF_GAP), mu, KT)[0])


def net_charge(mu, gap=HALF_GAP, kT=KT):
    """n - p and its mu derivative."""
    electrons = hyperbolic_rule(mu, gap, kT)
    holes = hyperbolic_rule(-mu, gap, kT)
    return electrons[0] - holes[0], electrons[1] + holes[1]


def insulator_capacitance(spacing):
    """Coaxial vacuum and insulator shells in series, e/(V nm)."""
    r = DIAMETER / 2
    shells = (np.log((r + spacing) / r) + np.log(
        (r + spacing + THICKNESS) / (r + spacing)) / PERMITTIVITY)
    return 2 * np.pi * const.epsilon_0 / shells / e * 1e-9


C_INS = insulator_capacitance(SPACING)


def newton_gate(voltage):
    """Solve voltage = mu + (n-p)/C_INS by bracketed Newton steps."""
    low, high, mu = 0.0, voltage, min(HALF_GAP, voltage / 2)
    for iteration in range(1, 60):
        charge, slope = net_charge(mu)
        residual = mu + charge / C_INS - voltage
        if residual > 0:
            high = mu
        else:
            low = mu
        new = mu - residual / (1 + slope / C_INS)
        if not low <= new <= high:
            new = (low + high) / 2
        if abs(new - mu) < 1e-12:
            return new, iteration
        mu = new
    raise RuntimeError("gate equation did not converge")


def bracket_gate(charge_function, capacitance=C_INS):
    return brentq(lambda m: m + charge_function(m) / capacitance
                  - GATE_VOLTAGE, 0, GATE_VOLTAGE, xtol=1e-13)


# Density of states against a count of allowed states near the edge
ring_length, window = 1.0e6, 0.01
k_ring = 2 * np.pi * np.arange(-40000, 40001) / ring_length
counted = 4 / ring_length * np.sum(
    np.hypot(HBAR_V * k_ring, HALF_GAP) < HALF_GAP + window)
integrated = float(mp.quad(lambda x: D0 * (HALF_GAP + x)
                           / mp.sqrt(x * (2 * HALF_GAP + x)), [0, window]))
assert abs(counted / integrated - 1) < 1e-3

# Gate solution, then density and capacitance by independent roads
mu_on, newton_steps = newton_gate(GATE_VOLTAGE)
assert abs(mu_on - bracket_gate(lambda m: net_charge(m)[0])) < 1e-10
exact = {m: reference(m) for m in (0.2, HALF_GAP, mu_on)}
for mu, (n_ref, c_ref) in exact.items():
    n_u, c_u = hyperbolic_rule(mu)
    assert abs(n_u / n_ref - 1) < 1e-11 and abs(c_u / c_ref - 1) < 1e-11
    assert abs(ring_density(mu) / n_u - 1) < 1e-11
    d = 1e-5
    slope = (ring_density(mu + d) - ring_density(mu - d)) / (2 * d)
    assert abs(slope / c_u - 1) < 1e-6
z = HALF_GAP / KT
bessel = D0 * HALF_GAP * sum(
    (-1)**(m + 1) * np.exp(m * (0.2 - HALF_GAP) / KT) * kve(1, m * z)
    for m in range(1, 40))
assert abs(bessel / exact[0.2][0] - 1) < 1e-11

# Exponential error law, including its prefactor and phase


def pole(mu, kT=KT):
    return np.arccosh((mu + 1j * np.pi * kT) / HALF_GAP)


worst_pole_law = 0.0
for mu in (HALF_GAP, mu_on):
    u1 = pole(mu)
    for h in (0.3, 0.2, 0.15):
        wave = 4 * np.pi * D0 * KT * np.exp(2j * np.pi * u1 / h)
        coth = 1 / np.tanh(u1)
        charge_term = wave * coth
        slope_term = wave * (2j * np.pi * coth / h - 1 / np.sinh(u1)**2) \
            / (HALF_GAP * np.sinh(u1))
        result = hyperbolic_rule(mu, step=h)
        for got, ref, term in zip(result, exact[mu],
                                  (charge_term, slope_term)):
            miss = abs(got - ref - term.imag) / abs(term)
            worst_pole_law = max(worst_pole_law, miss)
# Farther poles and higher harmonics are below the per-cent level here
assert worst_pole_law < 0.03

# Square-root error law of the uniform energy grid
n_on, c_on = exact[mu_on]
f_edge, thermal_edge = occupations(HALF_GAP, mu_on, KT)
edge_n = D0 * np.sqrt(HALF_GAP / 2) * f_edge
edge_c = D0 * np.sqrt(HALF_GAP / 2) * thermal_edge
width = cutoff_energy(mu_on, HALF_GAP, KT) - HALF_GAP


def zeta_half(theta):
    return float(mp.zeta(mp.mpf("0.5"), theta))


for theta in (0.01, 0.5, 1.0):
    root_h = np.sqrt(width / 100000)
    n_e, c_e = uniform_energy_rule(mu_on, 100000, theta)
    assert abs((n_e - n_on) / (zeta_half(theta) * edge_n * root_h) - 1) < 2e-3
    assert abs((c_e - c_on) / (zeta_half(theta) * edge_c * root_h) - 1) < 2e-3
theta_zero = brentq(zeta_half, 0.1, 0.5)


def measured_order(theta):
    errors = [abs(uniform_energy_rule(mu_on, m, theta)[0] - n_on)
              for m in (2000, 8000)]
    return np.log(errors[0] / errors[1]) / np.log(4)


order_mid, order_zero = measured_order(0.5), measured_order(theta_zero)
assert abs(order_mid - 0.5) < 0.02 and abs(order_zero - 1.5) < 0.1

# Intervals needed for a relative charge error of 1e-10


def intervals_needed(rule, target, limit=1000):
    bad = [m for m in range(2, limit)
           if abs(rule(m) / target - 1) > 1e-10]
    assert bad[-1] < limit - 20
    return bad[-1] + 1


needs = []
for temperature in (300.0, 77.0, 4.0):
    kT = K_B * temperature
    target = reference(mu_on, kT)[0]
    need_u = intervals_needed(
        lambda m: hyperbolic_rule(mu_on, kT=kT, intervals=m)[0], target)
    need_k = intervals_needed(
        lambda m: uniform_k_rule(mu_on, m, kT=kT)[0], target)
    u1 = pole(mu_on, kT)
    u_max = np.arccosh(cutoff_energy(mu_on, HALF_GAP, kT) / HALF_GAP)
    prefactor = 4 * np.pi * D0 * kT * abs(1 / np.tanh(u1)) / target
    predicted = u_max * np.log(prefactor / 1e-10) / (2 * np.pi * u1.imag)
    assert abs(need_u - predicted) < 0.2 * predicted + 3
    needs.append((temperature, u1.imag, predicted, need_u, need_k))
h_needed = (1e-6 * n_on / (abs(zeta_half(0.5)) * edge_n))**2
uniform_needed = width / h_needed

# Terminal capacitance from a change of gate voltage
dv = 1e-4
q_plus = net_charge(newton_gate(GATE_VOLTAGE + dv)[0])[0]
q_minus = net_charge(newton_gate(GATE_VOLTAGE - dv)[0])[0]
q_on, cq_on = net_charge(mu_on)
series = C_INS * cq_on / (C_INS + cq_on)
assert abs((q_plus - q_minus) / (2 * dv) / series - 1) < 1e-5

# Gate solution spoiled by a uniform grid of 200 midpoints


def coarse_charge(mu):
    return (uniform_energy_rule(mu, 200)[0]
            - uniform_energy_rule(-mu, 200)[0])


mu_coarse = bracket_gate(coarse_charge)
q_coarse = coarse_charge(mu_coarse)

# Neglected effects: change of charge at fixed gate voltage
BOND = 0.142
HOPPING = HBAR_V / (1.5 * BOND)


def warped_charge(mu, sign):
    """Nearest-neighbour zigzag subband with the same half-gap."""
    k = np.linspace(0, np.pi / (3 * BOND), 4001)
    amplitude = -1 + sign * HALF_GAP / HOPPING
    energy = HOPPING * abs(1 + amplitude * np.exp(1.5j * k * BOND))
    difference = (occupations(energy, mu, KT)[0]
                  - occupations(energy, -mu, KT)[0])
    return 4 / np.pi * np.trapezoid(difference, k) if hasattr(
        np, "trapezoid") else 4 / np.pi * np.trapz(difference, k)


for sign in (1, -1):
    velocity_factor = np.sqrt(1 - sign * HALF_GAP / HOPPING)
    assert abs(warped_charge(mu_on, sign) * velocity_factor / q_on - 1) < 0.01


def percent_change(charge_function, capacitance=C_INS):
    mu = bracket_gate(charge_function, capacitance)
    return 100 * (charge_function(mu) / q_on - 1)


subband_ratio = []
for index in (17, 19):
    edges = np.sort(abs(1 + 2 * np.cos(np.pi * np.arange(1, index) / index)))
    subband_ratio.append(edges[1] / edges[0])
assert all(1.8 < r < 2.2 for r in subband_ratio)
coulomb = e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY * DIAMETER * 1e-9)
effects = [
    ("second subband at twice the half-gap", percent_change(
        lambda m: net_charge(m)[0] + net_charge(m, 2 * HALF_GAP)[0])),
    ("warping, slower zigzag family", percent_change(
        lambda m: warped_charge(m, 1))),
    ("warping, faster zigzag family", percent_change(
        lambda m: warped_charge(m, -1))),
    ("half-gap raised by half Coulomb energy", percent_change(
        lambda m: net_charge(m, HALF_GAP + coulomb / 2)[0])),
    ("vacuum spacing 0.2 nm", percent_change(
        lambda m: net_charge(m)[0], insulator_capacitance(0.2))),
    ("temperature 358 K", percent_change(
        lambda m: net_charge(m, kT=K_B * 358)[0]))]
line_charge = e * q_on * 1e9
field = line_charge / (2 * np.pi * const.epsilon_0 * PERMITTIVITY
                       * (DIAMETER / 2 + SPACING) * 1e-9) / 1e8
BARRIER, TUNNEL_MASS, FREE_PATH = 2.0, 0.15, 300.0
lowered = BARRIER - (GATE_VOLTAGE - mu_on)
opacity = 2 * THICKNESS * 1e-9 * np.sqrt(
    2 * TUNNEL_MASS * const.m_e * lowered * e) / const.hbar
peak = minimize_scalar(lambda m: -net_charge(m)[1], bounds=(0.2, 0.5),
                       method="bounded", options={"xatol": 1e-8})

print(f"half-gap {HALF_GAP} eV, velocity {VELOCITY:.1e} m/s")
print(f"diameter {DIAMETER} nm, vacuum spacing {SPACING} nm")
print(f"insulator {THICKNESS} nm, relative permittivity {PERMITTIVITY}")
print(f"temperature {TEMPERATURE} K, kT = {1e3 * KT:.3f} meV")
print(f"hbar*v = {HBAR_V:.5f} eV nm, D0 = {D0:.5f} /(eV nm)")
print(f"e^2*D0 = {D0 * TO_AF_PER_UM:.2f} aF/um")
print(f"insulator capacitance = {C_INS * TO_AF_PER_UM:.2f} aF/um")
print("V_G (V), mu (eV), n-p (1/nm), C_Q, C_gate (aF/um):")
for voltage in (0.2, 0.4, 0.6, 0.8):
    mu = newton_gate(voltage)[0]
    q, c = net_charge(mu)
    total = C_INS * c / (C_INS + c)
    print(f"  {voltage:.1f} {mu:.5f} {q:.4e} {c * TO_AF_PER_UM:.3f}"
          f" {total * TO_AF_PER_UM:.3f}")
print(f"Newton iterations at {GATE_VOLTAGE} V: {newton_steps}")
print(f"peak C_Q = {-peak.fun * TO_AF_PER_UM:.2f} aF/um"
      f" at mu = {peak.x:.4f} eV")
print(f"Bessel series at mu = 0.2 eV: n = {bessel:.6e} /nm")
print("relative errors at 0.8 V: intervals, n and C_Q in u, in energy:")
for m in (4, 8, 16, 32, 64):
    a, b = hyperbolic_rule(mu_on, intervals=m)
    c, d = uniform_energy_rule(mu_on, m)
    print(f"  {m} {a/n_on-1:.1e} {b/c_on-1:.1e} {c/n_on-1:.1e} {d/c_on-1:.1e}")
print(f"largest miss of pole law / envelope = {worst_pole_law:.1e}")
print("T (K), Im u1, predicted and found intervals in u, found in k:")
for row in needs:
    print(f"  {row[0]:.0f} {row[1]:.5f} {row[2]:.1f} {row[3]} {row[4]}")
print("  (relative charge error 1e-10)")
print(f"energy midpoints for 1e-6, from law: {uniform_needed:.2e}")
print("200 energy points: offset, zeta(1/2,offset), charge error (%):")
for theta in (0.01, theta_zero, 0.5, 1.0):
    error = 100 * (uniform_energy_rule(mu_on, 200, theta)[0] / n_on - 1)
    print(f"  {theta:.4f} {zeta_half(theta):.4f} {error:.4f}")
print(f"order at midpoint {order_mid:.3f}, at zeta zero {order_zero:.3f}")
print(f"200 midpoints shift mu by {1e3 * (mu_coarse - mu_on):.3f} meV")
print(f"and the gate-solved charge by {100 * (q_coarse / q_on - 1):.3f} %")
print(f"second/first edge, zigzag 17 and 19: {subband_ratio[0]:.3f},"
      f" {subband_ratio[1]:.3f}")
print(f"Coulomb energy, insulator-screened = {1e3 * coulomb:.1f} meV")
print("change of charge at 0.8 V from neglected effects (%):")
for label, value in effects:
    print(f"  {label}: {value:.4f}")
print(f"largest insulator field = {field:.3f} MV/cm")
print(f"tunnel barrier {BARRIER} eV, mass {TUNNEL_MASS} m_e (rough)")
print(f"WKB transmission, lowered barrier = {np.exp(-opacity):.1e}")
print(f"broadening hbar*v/({FREE_PATH:.0f} nm) ="
      f" {1e3 * HBAR_V / FREE_PATH:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
half-gap 0.28 eV, velocity 9.0e+05 m/s
diameter 1.4 nm, vacuum spacing 0.3 nm
insulator 5.0 nm, relative permittivity 16.0
temperature 300.0 K, kT = 25.852 meV
hbar*v = 0.59239 eV nm, D0 = 2.14932 /(eV nm)
e^2*D0 = 344.36 aF/um
insulator capacitance = 118.71 aF/um
V_G (V), mu (eV), n-p (1/nm), C_Q, C_gate (aF/um):
  0.2 0.19027 7.2096e-03 43.742 31.964
  0.4 0.26589 9.9360e-02 453.456 94.078
  0.6 0.29990 2.2235e-01 669.420 100.826
  0.8 0.32962 3.4850e-01 666.766 100.766
Newton iterations at 0.8 V: 5
peak C_Q = 686.28 aF/um at mu = 0.3129 eV
Bessel series at mu = 0.2 eV: n = 1.040479e-02 /nm
relative errors at 0.8 V: intervals, n and C_Q in u, in energy:
  4 4.0e-02 1.1e-01 -9.2e-01 -7.5e-01
  8 8.2e-05 -3.7e-03 -5.3e-01 2.0e-02
  16 7.7e-09 1.7e-06 -3.2e-01 -9.2e-02
  32 2.9e-15 1.8e-13 -2.3e-01 -8.2e-02
  64 2.2e-16 0.0e+00 -1.6e-01 -6.2e-02
largest miss of pole law / envelope = 6.9e-04
T (K), Im u1, predicted and found intervals in u, found in k:
  300 0.38105 22.8 23 39
  77 0.11724 43.1 43 49
  4 0.00623 337.4 338 307
  (relative charge error 1e-10)
energy midpoints for 1e-6, from law: 1.61e+12
200 energy points: offset, zeta(1/2,offset), charge error (%):
  0.0100 8.5266 126.3314
  0.3027 -0.0000 -0.0167
  0.5000 -0.6049 -8.9724
  1.0000 -1.4604 -21.5942
order at midpoint 0.500, at zeta zero 1.499
200 midpoints shift mu by 6.647 meV
and the gate-solved charge by -1.413 %
second/first edge, zigzag 17 and 19: 1.891, 2.094
Coulomb energy, insulator-screened = 64.3 meV
change of charge at 0.8 V from neglected effects (%):
  second subband at twice the half-gap: 0.0019
  warping, slower zigzag family: 0.7875
  warping, faster zigzag family: -0.7366
  half-gap raised by half Coulomb energy: -5.1337
  vacuum spacing 0.2 nm: 21.9306
  temperature 358 K: -0.0550
largest insulator field = 0.627 MV/cm
tunnel barrier 2.0 eV, mass 0.15 m_e (rough)
WKB transmission, lowered barrier = 2.2e-11
broadening hbar*v/(300 nm) = 1.97 meV
ALL CHECKS PASSED
```
